# Midpoint linearization of the inversion charge in charge-sheet transistor models: test program

```python
# Result under test: for a charge-sheet n-channel MOS transistor, the tangent to
# the inversion charge at the midpoint surface potential gives
#   I = mu*(W/L)*(q_mid + alpha*Cox*phit)*(psi_L - psi_0).
# psi_0, psi_L: surface potentials at source and drain, relative to the body;
# q: magnitude of inversion charge per area; Cox: oxide capacitance per area;
# gamma: body factor; alpha = -(dq/dpsi)/Cox at the midpoint; phit = kT/e;
# G: gate-body voltage minus flat-band voltage. SI units inside, volts for psi.
import numpy as np
from types import SimpleNamespace
from scipy.constants import e, k, h, hbar, m_e, epsilon_0, pi
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import ai_zeros

# Rough typical inputs
t_ox, doping, width, length = 4e-9, 5e23, 10e-6, 10e-6
mobility_300, gap, ni_300 = 300e-4, 1.12, 1e16
eps_si, eps_ox = 11.7 * epsilon_0, 3.9 * epsilon_0
Cox = eps_ox / t_ox
gamma = np.sqrt(2 * e * eps_si * doping) / Cox


def make_device(T):
    phit = k * T / e
    ni = ni_300 * (T / 300)**1.5 * np.exp(-gap * e / (2 * k) * (1 / T - 1 / 300))
    phiF = phit * np.log(doping / ni)
    mob = mobility_300 * (T / 300)**-1.5
    return SimpleNamespace(T=T, phit=phit, phiF=phiF, vfb=-(gap / 2 + phiF),
                           mob=mob, beta=mob * width / length)


def integrate(f, a, b, n=60):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * np.dot(w, f(0.5 * (a + b) + 0.5 * (b - a) * x))


def surface_potential(d, G, V):
    def balance(p):
        return (G - p)**2 - gamma**2 * (
            p - d.phit + d.phit * np.exp((p - 2 * d.phiF - V) / d.phit))
    root = -gamma / 2 + np.sqrt(gamma**2 / 4 + G - d.phit)
    return brentq(balance, 2 * d.phit, root**2 + d.phit + 1e-9, xtol=1e-15)


def charge(d, G, p):
    return Cox * (G - p - gamma * np.sqrt(p - d.phit))


def slope_factor(d, p):
    return 1 + gamma / (2 * np.sqrt(p - d.phit))


def compact_current(d, G, p0, pL):
    pm = 0.5 * (p0 + pL)
    return d.beta * (charge(d, G, pm) + slope_factor(d, pm) * Cox * d.phit) * (pL - p0)


def sheet_current(d, G, p0, pL):
    drift = integrate(lambda p: charge(d, G, p), p0, pL)
    return d.beta * (drift + d.phit * (charge(d, G, p0) - charge(d, G, pL)))


def source_tangent_current(d, G, p0, pL):
    D, a0 = pL - p0, slope_factor(d, p0)
    return d.beta * ((charge(d, G, p0) + a0 * Cox * d.phit) * D - a0 * Cox * D**2 / 2)


def deficit_parts(d, p0, pL):
    a, b = np.sqrt(p0 - d.phit), np.sqrt(pL - d.phit)
    m, D = np.sqrt((a * a + b * b) / 2), pL - p0
    drift = gamma * (m * D - 2 * (b**3 - a**3) / 3)
    diffusion = gamma * d.phit * ((b - a) - D / (2 * m))
    leading = gamma * D**3 / (96 * m**3) * (1 + 1.5 * d.phit / m**2)
    return d.beta * Cox * np.array([drift, diffusion, leading])


def pao_sah_current(d, G, VD):
    def true_charge(V):
        ps = surface_potential(d, G, V)

        def integrand(p):
            boltz = np.exp((p - 2 * d.phiF - V) / d.phit)
            field = gamma * Cox / eps_si * np.sqrt(p - d.phit + d.phit * boltz)
            return e * doping * boltz / field
        return integrate(integrand, max(ps - 22 * d.phit, 4 * d.phit), ps, 100)
    return d.beta * integrate(lambda v: np.array([true_charge(x) for x in v]), 0, VD, 160)


def drain_end_potential(d, q_of_psi, current, p0):
    """Integrate the drift-diffusion equation from source to drain."""
    def rhs(s, y):
        step = 1e-5
        dq = (q_of_psi(y[0] + step) - q_of_psi(y[0] - step)) / (2 * step)
        return [current / (d.beta * (q_of_psi(y[0]) - d.phit * dq))]
    return solve_ivp(rhs, (0, 1), [p0], rtol=1e-10, atol=1e-12).y[0, -1]


dev = make_device(300.0)
phit = dev.phit
cases = []
for name, VG, VD in (("moderate", 1.2, 0.3), ("saturated", 1.2, 1.8), ("weak", 0.2, 0.3)):
    G = VG - dev.vfb
    p0, pL = surface_potential(dev, G, 0.0), surface_potential(dev, G, VD)
    pm = 0.5 * (p0 + pL)
    al, qm = slope_factor(dev, pm), charge(dev, G, pm)
    cases.append(SimpleNamespace(
        name=name, VG=VG, VD=VD, G=G, p0=p0, pL=pL, pm=pm, D=pL - p0, al=al, qm=qm,
        share=al * Cox * phit / (qm + al * Cox * phit),
        I=compact_current(dev, G, p0, pL), Ish=sheet_current(dev, G, p0, pL),
        Ips=pao_sah_current(dev, G, VD)))
main, sat, weak = cases

# Transport along the channel, with tangent charge and with full charge
tangent = lambda p: main.qm - main.al * Cox * (p - main.pm)
end_tangent = drain_end_potential(dev, tangent, main.I, main.p0)
end_full = drain_end_potential(dev, lambda p: charge(dev, main.G, p), main.Ish, main.p0)
assert abs(end_tangent - main.pL) < 1e-7
assert abs(end_full - main.pL) < 1e-7

# Closed-form deficit, its sign and its leading term, over many end potentials
rng = np.random.default_rng(4)
for _ in range(200):
    a = rng.uniform(0.4, 1.2)
    b = a + rng.uniform(0.1, 0.8)
    gap_I = sheet_current(dev, main.G, a, b) - compact_current(dev, main.G, a, b)
    dr, di, lead = deficit_parts(dev, a, b)
    assert abs(gap_I - dr - di) < 1e-6 * gap_I
    assert dr > 0 and di > 0 and gap_I > lead
a, b = 1.08, 1.13
small_gap = sheet_current(dev, main.G, a, b) - compact_current(dev, main.G, a, b)
assert abs(small_gap / deficit_parts(dev, a, b)[2] - 1) < 0.01

# Tangent at the source: lost exchange symmetry and fourfold drift error
a, b = 1.09, 1.11
curvature = Cox * gamma / 4 * (1.10 - phit)**-1.5
uneven = (source_tangent_current(dev, main.G, a, b)
          + source_tangent_current(dev, main.G, b, a))
assert abs(uneven / (dev.beta * phit * curvature * (b - a)**2) - 1) < 0.01
area = integrate(lambda p: charge(dev, main.G, p), a, b)
err_mid = area - charge(dev, main.G, 0.5 * (a + b)) * (b - a)
err_src = area - (charge(dev, main.G, a) * (b - a)
                  - slope_factor(dev, a) * Cox * (b - a)**2 / 2)
drift_ratio = err_src / err_mid
assert abs(drift_ratio - 4) < 0.12

# Regimes, and size of the charge-sheet approximation itself
assert weak.share > 0.95 and main.share < 0.2
assert abs(surface_potential(dev, sat.G, 1.5) - sat.pL) < 1e-6
for c in cases:
    assert abs(c.Ips / c.Ish - 1) < 0.06

# Quantum confinement: subband sum in a triangular well against classical layer
ml, mt = 0.916, 0.19
zeros = -ai_zeros(400)[0]
kT = k * dev.T
dos_mass = (ml * mt * mt)**(1 / 3) * m_e
Nc = 12 * (dos_mass * kT / (2 * pi * hbar**2))**1.5


def quantum_ratio(field):
    total = 0.0
    for valleys, mz, md in ((2, ml, mt), (4, mt, np.sqrt(ml * mt))):
        unit = (hbar**2 * (e * field)**2 / (2 * mz * m_e))**(1 / 3)
        total += valleys * md * m_e * kT / (pi * hbar**2) * np.exp(-unit * zeros / kT).sum()
    return total / (Nc * kT / (e * field))


low_field = 1e6
wall = sum(g * h / np.sqrt(2 * pi * mz * m_e * kT) / 4
           for g, mz in ((2, ml), (4, mt))) / 6
assert abs(quantum_ratio(low_field) - (1 - wall * e * low_field / kT)) < 0.01
weak_field = Cox * (weak.G - weak.p0) / eps_si
psi_shift = -phit * np.log(quantum_ratio(weak_field))

# Other neglected effects, for the moderate bias unless said otherwise
q0, qL = charge(dev, main.G, main.p0), charge(dev, main.G, main.pL)
ns_ratio = doping * np.exp((main.p0 - 2 * dev.phiF) / phit) / Nc
fill = (q0 / e) / (2 * mt * m_e * kT / (pi * hbar**2))
einstein = fill / (1 - np.exp(-fill))
bulk = lambda p: Cox * gamma * np.sqrt(p - phit)
Eeff0 = (bulk(main.p0) + q0 / 2) / eps_si
EeffL = (bulk(main.pL) + qL / 2) / eps_si
V_ox = main.G - main.p0
F_ox = V_ox / t_ox
gate_doping = 1e26
poly_drop = (Cox * V_ox)**2 / (2 * e * eps_si * gate_doping)
barrier, m_ox = 3.1, 0.4 * m_e
A_t = e**3 * m_e / (8 * pi * h * barrier * e * m_ox)
B_t = 8 * pi * np.sqrt(2 * m_ox) * (barrier * e)**1.5 / (3 * h * e)
J_t = A_t * F_ox**2 * np.exp(-B_t * (1 - (1 - V_ox / barrier)**1.5) / F_ox)
v_sat, short = 1e5, 0.18e-6
depth = np.sqrt(2 * eps_si * main.p0 / (e * doping))
scale = np.sqrt(eps_si / eps_ox * t_ox * depth)
hot = make_device(358.0)
G_hot = main.VG - hot.vfb
I_hot = compact_current(hot, G_hot, surface_potential(hot, G_hot, 0.0),
                        surface_potential(hot, G_hot, main.VD))

print(f"oxide {t_ox*1e9:.1f} nm, doping {doping*1e-6:.1e} cm^-3, ni {ni_300*1e-6:.1e} cm^-3")
print(f"W {width*1e6:.0f} um, L {length*1e6:.0f} um, mobility {dev.mob*1e4:.0f} cm2/Vs, T {dev.T:.0f} K")
print(f"Cox {Cox*100:.4f} uF/cm2, gamma {gamma:.4f} V^0.5, phit {phit*1e3:.3f} mV")
print(f"2*phiF {2*dev.phiF:.4f} V, flat-band voltage {dev.vfb:.4f} V")
print(f"mu*W/L {dev.beta*1e4:.1f} cm2/Vs")
for c in cases:
    print(f"[{c.name}] VG {c.VG:.2f} V, VD {c.VD:.2f} V, G {c.G:.4f} V")
    print(f"  psi_0 {c.p0:.6f} V, psi_L {c.pL:.6f} V, midpoint {c.pm:.6f} V")
    print(f"  difference {c.D*1e3:.6f} mV, alpha {c.al:.5f}")
    print(f"  q_mid {c.qm*100:.6g} uC/cm2, alpha*Cox*phit {c.al*Cox*phit*100:.6f} uC/cm2")
    print(f"  diffusion share of product {c.share*100:.3f} %")
    print(f"  I product {c.I*1e6:.6g} uA, charge sheet {c.Ish*1e6:.6g} uA")
    print(f"  Pao-Sah {c.Ips*1e6:.6g} uA, Pao-Sah/charge sheet {c.Ips/c.Ish:.4f}")
for c in (main, sat):
    dr, di, lead = deficit_parts(dev, c.p0, c.pL)
    print(f"[{c.name}] deficit {100*(dr+di)/c.Ish:.4f} % of charge-sheet current")
    print(f"  drift {dr*1e9:.3f} nA, diffusion {di*1e9:.3f} nA, leading term {lead*1e9:.3f} nA")
    print(f"  drain charge: sheet {charge(dev, c.G, c.pL)*100:.5f}, "
          f"tangent {(c.qm-c.al*Cox*c.D/2)*100:.5f} uC/cm2")
fwd = source_tangent_current(dev, main.G, main.p0, main.pL)
rev = source_tangent_current(dev, main.G, main.pL, main.p0)
print(f"source tangent, moderate: forward {fwd*1e6:.5f} uA, exchanged {rev*1e6:.5f} uA")
print(f"drift error, source/midpoint tangent, 20 mV span: {drift_ratio:.3f}")
print(f"channel integration end error: tangent {abs(end_tangent-main.pL):.1e} V, "
      f"full {abs(end_full-main.pL):.1e} V")
print("Neglected effects (moderate bias unless stated)")
print(f"mu*difference/(vsat*L): {dev.mob*main.D/(v_sat*length):.4f} at 10 um, "
      f"{dev.mob*main.D/(v_sat*short):.3f} at 0.18 um (vsat {v_sat*100:.0e} cm/s)")
print(f"2D field length {scale*1e9:.1f} nm; over L: {scale/length:.4f} at 10 um, {scale/short:.3f} at 0.18 um")
print(f"effective field: source {Eeff0*1e-8:.3f}, drain {EeffL*1e-8:.3f} MV/cm")
print(f"mobility ratio drain/source, field^-0.3 law: {(Eeff0/EeffL)**0.3:.4f}")
print(f"classical surface density/Nc at source: {ns_ratio:.2f} (Nc {Nc*1e-6:.2e} cm^-3)")
print(f"D/(mu*phit), all charge in lowest subband: {einstein:.3f}")
print(f"  resulting current change at fixed end potentials (at fixed terminal voltages degeneracy lowers the current): {100*(einstein-1)*main.share:.2f} %")
print(f"confinement, weak bias: field {weak_field*1e-8:.3f} MV/cm, psi shift {psi_shift*1e3:.1f} mV, "
      f"gate shift {psi_shift*weak.al*1e3:.1f} mV")
print(f"gate depletion drop at source {poly_drop*1e3:.1f} mV (gate doping {gate_doping*1e-6:.0e} cm^-3)")
print(f"oxide field {F_ox*1e-8:.3f} MV/cm, oxide voltage {V_ox:.4f} V")
print(f"tunnelling estimate (too low, lacks direct-tunnelling prefactor correction) {J_t*1e-4:.1e} A/cm2, whole gate {J_t*width*length:.1e} A "
      f"(barrier {barrier:.1f} eV, mass {m_ox/m_e:.1f} m_e)")
print(f"at {hot.T:.0f} K: mobility {hot.mob*1e4:.1f} cm2/Vs, I {I_hot*1e6:.4f} uA, ratio {I_hot/main.I:.4f}")
print("no test failed")
```

It prints:

```
oxide 4.0 nm, doping 5.0e+17 cm^-3, ni 1.0e+10 cm^-3
W 10 um, L 10 um, mobility 300 cm2/Vs, T 300 K
Cox 0.8633 uF/cm2, gamma 0.4719 V^0.5, phit 25.852 mV
2*phiF 0.9166 V, flat-band voltage -1.0183 V
mu*W/L 300.0 cm2/Vs
[moderate] VG 1.20 V, VD 0.30 V, G 2.2183 V
  psi_0 1.053047 V, psi_L 1.331738 V, midpoint 1.192393 V
  difference 278.691131 mV, alpha 1.21847
  q_mid 0.445622 uC/cm2, alpha*Cox*phit 0.027193 uC/cm2
  diffusion share of product 5.751 %
  I product 39.5308 uA, charge sheet 39.5535 uA
  Pao-Sah 40.4164 uA, Pao-Sah/charge sheet 1.0218
[saturated] VG 1.20 V, VD 1.80 V, G 2.2183 V
  psi_0 1.053047 V, psi_L 1.622062 V, midpoint 1.337554 V
  difference 569.014647 mV, alpha 1.20603
  q_mid 0.293731 uC/cm2, alpha*Cox*phit 0.026916 uC/cm2
  diffusion share of product 8.394 %
  I product 54.7358 uA, charge sheet 54.898 uA
  Pao-Sah 56.0954 uA, Pao-Sah/charge sheet 1.0218
[weak] VG 0.20 V, VD 0.30 V, G 1.2183 V
  psi_0 0.802355 V, psi_L 0.802421 V, midpoint 0.802388 V
  difference 0.065797 mV, alpha 1.26777
  q_mid 3.6006e-05 uC/cm2, alpha*Cox*phit 0.028294 uC/cm2
  diffusion share of product 99.873 %
  I product 0.000559197 uA, charge sheet 0.000559197 uA
  Pao-Sah 0.000569031 uA, Pao-Sah/charge sheet 1.0176
[moderate] deficit 0.0573 % of charge-sheet current
  drift 21.931 nA, diffusion 0.732 nA, leading term 22.599 nA
  drain charge: sheet 0.29979, tangent 0.29905 uC/cm2
[saturated] deficit 0.2955 % of charge-sheet current
  drift 157.533 nA, diffusion 4.713 nA, leading term 160.747 nA
  drain charge: sheet 0.00000, tangent -0.00248 uC/cm2
source tangent, moderate: forward 39.48315 uA, exchanged -39.44989 uA
drift error, source/midpoint tangent, 20 mV span: 4.028
channel integration end error: tangent 1.4e-09 V, full 9.6e-10 V
Neglected effects (moderate bias unless stated)
mu*difference/(vsat*L): 0.0084 at 10 um, 0.464 at 0.18 um (vsat 1e+07 cm/s)
2D field length 25.0 nm; over L: 0.0025 at 10 um, 0.139 at 0.18 um
effective field: source 0.685, drain 0.594 MV/cm
mobility ratio drain/source, field^-0.3 law: 1.0435
classical surface density/Nc at source: 3.58 (Nc 2.74e+19 cm^-3)
D/(mu*phit), all charge in lowest subband: 1.518
  resulting current change at fixed end potentials (at fixed terminal voltages degeneracy lowers the current): 2.98 %
confinement, weak bias: field 0.347 MV/cm, psi shift 56.8 mV, gate shift 72.1 mV
gate depletion drop at source 30.5 mV (gate doping 1e+20 cm^-3)
oxide field 2.913 MV/cm, oxide voltage 1.1652 V
tunnelling estimate (too low, lacks direct-tunnelling prefactor correction) 1.6e-11 A/cm2, whole gate 1.6e-17 A (barrier 3.1 eV, mass 0.4 m_e)
at 358 K: mobility 230.1 cm2/Vs, I 31.2420 uA, ratio 0.7903
no test failed
```
